# Quadratic Landauer current and the gauge failure of a fixed transmission: verification in Python

```python
"""
Result under test: for transmission T0(E - u*eV), left lead raised by eV,
  I = (2e^2/h) <T0> V + (e^3/h) <T0'> (1-2u) V^2 + O(V^3),
where <g> is the integral of g(E)*(-df/dE). A transmission held fixed in E
makes the current depend on the choice of zero of voltage.
Symbols: u = share of the left-lead bias felt by the barrier; f = Fermi function;
V_L, V_R, V_G = rises of electron energy per e in left lead, right lead and gate.
Energies are in meV from the Fermi level, voltages in mV, currents in nA.
The Schroedinger part measures energy from the unbiased band bottom, in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * const.e
G0 = 2 * const.e**2 / const.h * 1e6           # microsiemens = nA per mV
KB = const.k / MEV                            # meV per kelvin

# Rough GaAs/AlGaAs point-contact parameters
curvature = 2.0       # hbar*omega_x, meV
subband_gap = 4.0     # hbar*omega_y, meV
barrier_top = 0.2     # above Fermi level, meV
temperature = 1.0     # K
share = 0.3
bias = 0.2            # mV
fermi_energy = 10.0   # above lead band bottom, meV
mass_ratio = 0.067
series_ohm = 200.0
kT = KB * temperature

grid = np.linspace(-8, 8, 8001)
step = grid[1] - grid[0]


def saddle(E):
    return expit(2 * np.pi * (E - barrier_top) / curvature)


def resonance(E):
    return 0.8 * 0.5**2 / ((E - 0.3)**2 + 0.5**2)


def next_mode(E):
    return saddle(E - subband_gap)


def current(VL, VR=0.0, VG=0.0, shares=(0.0, 0.0, 0.0), T=saddle, kt=kT):
    shift = shares[0] * VL + shares[1] * VR + shares[2] * VG
    window = expit(-(grid - VL) / kt) - expit(-(grid - VR) / kt)
    return G0 * np.sum(T(grid - shift) * window) * step


def thermal(g, kt=kT):
    occupation = expit(-grid / kt)
    return np.sum(g(grid) * occupation * (1 - occupation) / kt) * step


def slope(T):
    d = 1e-4
    return lambda E: (T(E + d) - T(E - d)) / (2 * d)


def second_slope(T):
    d = 1e-3
    return lambda E: (T(E + d) - 2 * T(E) + T(E - d)) / d**2


def even_part(function, V):
    return (function(V) + function(-V)) / 2


# Quadratic and cubic response from the full current integral
for T in (saddle, resonance):
    mean_slope = thermal(slope(T))
    for u in (0.0, 0.3, 0.5, 0.8, 1.0):
        def biased(V):
            return current(V, shares=(u, 1 - u, 0), T=T)
        v = 0.01
        measured = even_part(biased, v) / v**2
        predicted = G0 * mean_slope * (1 - 2 * u) / 2
        assert abs(measured - predicted) < 2e-3 * G0 * abs(mean_slope)
        v = 0.05
        odd = (biased(v) - biased(-v)) / 2
        cubic = G0 * thermal(second_slope(T)) * (1 - 3*u + 3*u*u) / 6
        measured = (odd - G0 * thermal(T) * v) / v**3
        assert abs(measured - cubic) < 0.03 * abs(cubic)

# Effect of a common voltage shift, with complete and incomplete shares
mean_slope = thermal(slope(saddle))
W, v = 0.01, 0.001
for shares in ((0, 0, 0), (0.3, 0.5, 0.1), (0.3, 0.5, 0.2)):
    up = current(W + v/2, W - v/2, W, shares)
    down = current(-W + v/2, -W - v/2, -W, shares)
    predicted = G0 * mean_slope * (1 - sum(shares)) * W * v
    assert abs((up - down) / 2 - predicted) < 2e-3 * G0 * mean_slope * W * v

# Schroedinger equation with an explicit barrier and voltage profile
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / MEV * 1e18
height = fermi_energy + barrier_top
width = 2 * np.sqrt(kinetic * height) / curvature      # nm
h = 1.0                                                # nm
x = np.arange(-10 * width, 10 * width, h)


def wave_transmission(E, VL=0.0, VR=0.0, drop=100.0):
    """Numerov transmission; drop is the length scale of the voltage fall."""
    E = np.atleast_1d(np.asarray(E, float))
    centre = drop * np.arctanh(2 * share - 1)
    left_share = (1 - np.tanh((x - centre) / drop)) / 2
    U = height / np.cosh(x / width)**2 + VL*left_share + VR*(1-left_share)
    q = h**2 * (E[None, :] - U[:, None]) / kinetic
    c = 2 * (1 - 5 * q / 12) / (1 + q / 12)
    angle_left, angle_right = np.arccos(c[0] / 2), np.arccos(c[-1] / 2)
    later, here = np.exp(1j * angle_right), np.ones(len(E), complex)
    for n in range(len(x) - 2, 0, -1):
        later, here = here, c[n] * here - later
    incoming = (later - here*np.exp(-1j*angle_left)) / (2j*np.sin(angle_left))
    return np.sin(angle_right) / (np.sin(angle_left) * np.abs(incoming)**2)


energies = fermi_energy + np.array([-0.5, 0.0, 0.5])
k = np.sqrt(energies / kinetic)
s = np.sinh(np.pi * k * width)**2
b = np.cosh(np.pi / 2 * np.sqrt(4 * height * width**2 / kinetic - 1))**2
assert np.max(np.abs(wave_transmission(energies) - s / (s + b))) < 1e-4

nodes, weights = np.polynomial.legendre.leggauss(8)


def wave_current(V, drop):
    E = fermi_energy + V * (nodes + 1) / 2
    return G0 * V / 2 * np.sum(weights * wave_transmission(E, V, 0, drop))


d = 0.02
pair = wave_transmission([fermi_energy - d, fermi_energy + d])
wave_slope = (pair[1] - pair[0]) / (2 * d)
effective_share = {}
for drop in (100.0, 20.0):
    left = (wave_transmission(fermi_energy, d, 0, drop)[0]
            - wave_transmission(fermi_energy, -d, 0, drop)[0]) / (2 * d)
    right = (wave_transmission(fermi_energy, 0, d, drop)[0]
             - wave_transmission(fermi_energy, 0, -d, drop)[0]) / (2 * d)
    assert abs(left + right + wave_slope) < 3e-3 * wave_slope
    effective_share[drop] = -left / wave_slope
    measured = even_part(lambda V: wave_current(V, drop), d) / d**2
    predicted = G0 * wave_slope * (1 - 2 * effective_share[drop]) / 2
    assert abs(measured - predicted) < 5e-3 * G0 * wave_slope
assert abs(effective_share[100.0] - share) < 0.05


# Series resistance: the contact receives the applied bias less I*R
def contact_current(V):
    return current(V, shares=(share, 1 - share, 0))


def series_current(V):
    def mismatch(y):
        return y + contact_current(y) * series_ohm * 1e-6 - V
    y = brentq(mismatch, -2 * abs(V), 2 * abs(V), xtol=1e-15)
    return contact_current(y)


conductance = G0 * thermal(saddle)
quadratic = G0 * mean_slope * (1 - 2 * share) / 2
reduction = (1 + conductance * series_ohm * 1e-6)**-3
measured = even_part(series_current, 0.01) / 0.01**2
assert abs(measured / (quadratic * reduction) - 1) < 3e-3

# Worked example
cubic = G0 * thermal(second_slope(saddle)) * (1-3*share+3*share**2) / 6
full = contact_current(bias)
series = conductance * bias + quadratic * bias**2
assert abs(full - series - cubic * bias**3) < abs(full - series)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Barrier curvature energy", curvature, "meV", 1)
show("Barrier top above Fermi level", barrier_top, "meV", 1)
show("Temperature", temperature, "K", 1)
show("Thermal energy kT", kT, "meV")
show("Barrier share u", share, "", 1)
show("Bias V", bias, "mV", 1)
show("Conductance quantum 2e^2/h", G0, "uS", 3)
show("T0 at Fermi level, zero temperature", saddle(0.0))
show("T0' at Fermi level, zero temperature", slope(saddle)(0.0), "1/meV")
show("Thermal mean of T0", thermal(saddle))
show("Thermal mean of T0'", mean_slope, "1/meV")
show("Linear conductance", conductance, "uS", 3)
show("Quadratic coefficient", quadratic, "nA/mV^2", 3)
show("Linear current", conductance * bias, "nA")
show("Quadratic current", quadratic * bias**2, "nA")
show("Cubic current", cubic * bias**3, "nA")
show("Linear plus quadratic current", series, "nA")
show("Full current integral", full, "nA")
print("Same bias in three gauges (V_L, V_R), gate tied to right lead:")
for name, a, b in (("(V,0)", 1, 0), ("(V/2,-V/2)", .5, -.5), ("(0,-V)", 0, -1)):
    fixed = current(a * bias, b * bias)
    moving = current(a * bias, b * bias, b * bias, (share, 0.5, 0.2))
    assert abs(moving - full) < 1e-8
    fixed_even = even_part(lambda V: current(a * V, b * V), bias)
    show(f"{name} fixed T, total current", fixed, "nA")
    show(f"{name} fixed T, even part", fixed_even + 0.0, "nA")
    show(f"{name} covariant T, total current", moving, "nA")
print("Sizes of neglected effects:")
density = mass_ratio*const.m_e*fermi_energy*MEV/(np.pi*const.hbar**2)*1e-4
show("Lead Fermi energy", fermi_energy, "meV", 1)
show("Effective mass / electron mass", mass_ratio, "", 3)
show("Lead electron density", density / 1e11, "10^11 cm^-2", 2)
show("kT / lead Fermi energy", kT / fermi_energy)
show("Barrier length parameter", width, "nm", 1)
show("T0' from Schroedinger equation", wave_slope, "1/meV")
show("Effective u, voltage drop scale 100 nm", effective_share[100.0])
show("Effective u, voltage drop scale 20 nm", effective_share[20.0])
wave_even = even_part(lambda V: wave_current(V, 100.0), bias)
rigid_even = G0 * slope(saddle)(0.0) * (1-2*share) / 2 * bias**2
show("Zero-temperature even current, Schroedinger", wave_even, "nA")
show("Zero-temperature quadratic current, rigid", rigid_even, "nA")
show("Even part of full 1 K current", even_part(contact_current, bias), "nA")
show("Next subband spacing", subband_gap, "meV", 1)
upper = current(bias, shares=(share, 1-share, 0), T=next_mode)
print(f"Next subband current: {upper:.2e} nA")
show("Series resistance", series_ohm, "ohm", 0)
show("Quadratic coefficient factor from series resistance", reduction)
warm = G0*thermal(slope(saddle), 2*kT)*(1-2*share)/2*bias**2
show("Quadratic current at twice the temperature", warm, "nA")
print("finished without a failed check")
```

Output:

```
Barrier curvature energy: 2.0 meV
Barrier top above Fermi level: 0.2 meV
Temperature: 1.0 K
Thermal energy kT: 0.0862 meV
Barrier share u: 0.3
Bias V: 0.2 mV
Conductance quantum 2e^2/h: 77.481 uS
T0 at Fermi level, zero temperature: 0.3479
T0' at Fermi level, zero temperature: 0.7127 1/meV
Thermal mean of T0: 0.3552
Thermal mean of T0': 0.6842 1/meV
Linear conductance: 27.524 uS
Quadratic coefficient: 10.603 nA/mV^2
Linear current: 5.5048 nA
Quadratic current: 0.4241 nA
Cubic current: 0.0218 nA
Linear plus quadratic current: 5.9289 nA
Full current integral: 5.9477 nA
Same bias in three gauges (V_L, V_R), gate tied to right lead:
(V,0) fixed T, total current: 6.6108 nA
(V,0) fixed T, even part: 1.0488 nA
(V,0) covariant T, total current: 5.9477 nA
(V/2,-V/2) fixed T, total current: 5.5194 nA
(V/2,-V/2) fixed T, even part: 0.0000 nA
(V/2,-V/2) covariant T, total current: 5.9477 nA
(0,-V) fixed T, total current: 4.5132 nA
(0,-V) fixed T, even part: -1.0488 nA
(0,-V) covariant T, total current: 5.9477 nA
Sizes of neglected effects:
Lead Fermi energy: 10.0 meV
Effective mass / electron mass: 0.067
Lead electron density: 2.80 10^11 cm^-2
kT / lead Fermi energy: 0.0086
Barrier length parameter: 76.2 nm
T0' from Schroedinger equation: 0.7351 1/meV
Effective u, voltage drop scale 100 nm: 0.3008
Effective u, voltage drop scale 20 nm: 0.3413
Zero-temperature even current, Schroedinger: 0.4506 nA
Zero-temperature quadratic current, rigid: 0.4418 nA
Even part of full 1 K current: 0.4214 nA
Next subband spacing: 4.0 meV
Next subband current: 3.76e-05 nA
Series resistance: 200 ohm
Quadratic coefficient factor from series resistance: 0.9837
Quadratic current at twice the temperature: 0.3843 nA
finished without a failed check
```
